# Which part of a triplet's zero-field splitting is pseudodipolar exchange when $g$ is anisotropic?

**Question.** I have a model of two identical spin-1/2 defects in a semiconductor crystal. The line joining them is the $z$ axis, and both have the same axial $g$ tensor about it, with assumed values $g_\parallel =$ 2.6 and $g_\perp =$ 1.8. Their assumed separation is $r =$ 0.60 nm. For isotropic $g$ I know the point-dipole splitting $D=-\tfrac32\,\mu_0g^2\mu_B^2/(4\pi r^3)$. Which $g$ belongs there in my case? And if the resonance spectrum with the field along $z$ shows two triplet lines 38 mT apart, the stronger one at the lower field, how much pseudodipolar exchange does that imply? I would like to see the result derived in two different ways.

---

## Answer

Neither $g_\parallel$ nor $g_\perp$ alone, nor the mean-square $g$, belongs there. With

$$K=\frac{\mu_0\mu_B^2}{4\pi r^3},$$

the dipolar part of the splitting and the pseudodipolar constant $G_p$ are

$$\boxed{D_{dd}=-\frac K2\left(2g_\parallel^2+g_\perp^2\right),\qquad G_p=2\,(D-D_{dd})}$$

The subtraction is between signed quantities, so the sign of $D$ is needed as well as its size.

**Conventions.** Spin operators are dimensionless. The triplet Hamiltonian in zero field is $D S_z^2$ plus a constant, with $\mathbf S=\mathbf S_1+\mathbf S_2$, so $D=E(\pm1)-E(0)$, where the argument is the eigenvalue $m$ of $S_z$. The coupling that is not magnetic dipole coupling is written

$$H_{ex}=J\,\mathbf S_1\!\cdot\!\mathbf S_2+G_p\,S_{1z}S_{2z},$$

where positive $J$ favours the singlet. Here $G_p$ stands for the whole symmetric, axial, non-magnetic anisotropy, whatever its microscopic origin. Writing it in the traceless form $G_p(S_{1z}S_{2z}-\tfrac13\mathbf S_1\!\cdot\!\mathbf S_2)$ changes $J$ and leaves $G_p$ as it is.

## Derivation 1: operator algebra

**Step 1: the dipole operator.** The moments are

$$\boldsymbol\mu_i=-\mu_B\,(g_\perp S_{ix},\;g_\perp S_{iy},\;g_\parallel S_{iz}).$$

Two point moments separated by $r$ along $\hat z$ have the interaction

$$H_{dd}=\frac{\mu_0}{4\pi r^3}\left[\boldsymbol\mu_1\!\cdot\!\boldsymbol\mu_2-3\mu_{1z}\mu_{2z}\right].$$

Inserting the moments gives

$$H_{dd}=K\left[g_\perp^2(S_{1x}S_{2x}+S_{1y}S_{2y})-2g_\parallel^2S_{1z}S_{2z}\right].$$

**Step 2: separate the isotropic part.** Since $S_{1x}S_{2x}+S_{1y}S_{2y}=\mathbf S_1\!\cdot\!\mathbf S_2-S_{1z}S_{2z}$,

$$H_{dd}=Kg_\perp^2\,\mathbf S_1\!\cdot\!\mathbf S_2-K(2g_\parallel^2+g_\perp^2)\,S_{1z}S_{2z}.$$

Adding $H_{ex}$ leaves two constants:

$$H=J'\,\mathbf S_1\!\cdot\!\mathbf S_2+G\,S_{1z}S_{2z},$$

$$J'=J+Kg_\perp^2,\qquad G=G_p-K(2g_\parallel^2+g_\perp^2).$$

**Step 3: express both products through the total spin.** For spin 1/2, $S_{1z}^2=S_{2z}^2=\tfrac14$. Hence $S_z^2=\tfrac12+2S_{1z}S_{2z}$, or

$$S_{1z}S_{2z}=\tfrac12S_z^2-\tfrac14.$$

In the same way $\mathbf S_1\!\cdot\!\mathbf S_2=\tfrac12(\mathbf S^2-\tfrac32)$, which is $\tfrac14$ in the triplet and $-\tfrac34$ in the singlet. Both operators commute with $\mathbf S^2$, so $H$ does not mix singlet and triplet.

**Step 4: read off the levels.** In the triplet

$$H_T=\frac{J'-G}{4}+\frac G2\,S_z^2 .$$

The four levels are therefore:

| State | Energy |
|---|---|
| triplet, $m=\pm1$ | $J'/4+G/4$ |
| triplet, $m=0$ | $J'/4-G/4$ |
| singlet | $-3J'/4-G/4$ |

The splitting is

$$D=\frac G2=\frac{G_p}{2}-\frac K2(2g_\parallel^2+g_\perp^2),$$

and solving for $G_p$ gives the boxed result. The constant $J'$ has dropped out, so the size of the isotropic exchange does not matter. For $g_\parallel=g_\perp=g$ the dipolar part becomes $-\tfrac32Kg^2$, the formula in the question.

## Derivation 2: symmetry and two classical energies

This route uses neither the operator identities of Step 3 nor the dipole interaction formula of Step 1. It fixes the form of the triplet Hamiltonian by symmetry, then finds its one splitting constant from the energies of two magnets placed first end to end and then side by side.

**Step 1: the form of the triplet Hamiltonian.** Three symmetries of the coupling are used.

- It is unchanged when the two spins are swapped. Triplet states are even under the swap and the singlet is odd, so they do not mix.
- It is unchanged by rotation about $z$, so within the triplet it is diagonal in $m$.
- In zero field it is unchanged by time reversal, which turns $m$ into $-m$, so $E(+1)=E(-1)$.

Two numbers then describe the triplet: $E(m)=E_0+Dm^2$.

**Step 2: states with a classical energy.** Let both spins point along the same unit vector $\mathbf n$, at angle $\theta$ to $z$. This product state is even under the swap and so lies in the triplet. Each spin has the mean value $\mathbf n/2$, and in a product state the mean of a product of operators on different spins factorises:

$$\langle S_{1a}S_{2b}\rangle=\tfrac14n_an_b .$$

A coupling bilinear in the two spins thus has as its mean energy $W(\theta)$ the classical energy of two moments of components $-\tfrac12\mu_B(g_\perp n_x,g_\perp n_y,g_\parallel n_z)$.

The same mean energy follows from Step 1. Each spin is found up with probability $\cos^2(\theta/2)$ and down with probability $\sin^2(\theta/2)$, so

$$\langle S_z^2\rangle=\cos^4\frac\theta2+\sin^4\frac\theta2=\frac{1+\cos^2\theta}{2}.$$

Therefore $W(\theta)=E_0+\tfrac12D(1+\cos^2\theta)$, and two orientations suffice:

$$D=2\left[W(0)-W(\pi/2)\right].$$

**Step 3: moments end to end.** Represent one moment by a current loop of radius $a$ and current $I$, with moment $M=\pi a^2I$ along $z$. The field on its axis at distance $r$ is

$$B=\frac{\mu_0Ia^2}{2(a^2+r^2)^{3/2}}\;\longrightarrow\;\frac{\mu_0M}{2\pi r^3}$$

as $a\to0$ at fixed $M$. It is parallel to the moment. With $M=\tfrac12g_\parallel\mu_B$ the energy of the second moment is

$$W_{dd}(0)=-MB=-\tfrac12Kg_\parallel^2 .$$

**Step 4: moments side by side.** Outside its source a dipole field is

$$B_i=\frac{\mu_0}{4\pi}\sum_jM_j\,\partial_i\partial_j\frac1r .$$

The matrix $\partial_i\partial_j(1/r)$ has zero trace, because $\nabla^2(1/r)=0$ away from the origin. At a point on the $z$ axis it is diagonal, with equal $xx$ and $yy$ elements by symmetry. Each of these is therefore minus one half of the $zz$ element. A moment perpendicular to the axis produces there a field of half the strength found in Step 3, antiparallel to itself: $B=-\mu_0M/(4\pi r^3)$. With $M=\tfrac12g_\perp\mu_B$,

$$W_{dd}(\pi/2)=+\tfrac14Kg_\perp^2 .$$

**Step 5: combine.** The dipolar splitting is

$$D_{dd}=2\left[-\tfrac12Kg_\parallel^2-\tfrac14Kg_\perp^2\right]=-\frac K2(2g_\parallel^2+g_\perp^2).$$

For $H_{ex}$ the mean energy is $W_{ex}(\theta)=\tfrac14J+\tfrac14G_p\cos^2\theta$. Its contribution is $2\cdot\tfrac14G_p=\tfrac12G_p$. The sum is $D=\tfrac12G_p+D_{dd}$, in agreement with Derivation 1.

## From the two lines to $G_p$

**Size of $D$.** With a field $B$ along $z$ and $g_\parallel>0$, the triplet energies are $E_0+g_\parallel\mu_BBm+Dm^2$. At fixed microwave frequency $\nu$, with $h\nu>|D|$, the resonance conditions are

$$m=-1\leftrightarrow0:\quad g_\parallel\mu_BB=h\nu+D,$$

$$m=0\leftrightarrow+1:\quad g_\parallel\mu_BB=h\nu-D.$$

The lines are separated by $\Delta B=2|D|/(g_\parallel\mu_B)$. The reading of 38 mT gives $|D|/h =$ 691 MHz.

**Sign of $D$.** Take thermal equilibrium and a weak microwave field perpendicular to $z$. Both transitions have the same matrix element, so their integrated absorptions are in the ratio of their population differences. Let $x=h\nu/k_BT$, $\delta=D/k_BT$, and let $s$ be the Boltzmann factor of the singlet relative to the $m=0$ level. At the two resonances the partition functions relative to that level are

$$Z_-=1+s+e^{x}+e^{-x-2\delta},\qquad Z_+=1+s+e^{-x}+e^{x-2\delta},$$

where $Z_-$ belongs to the $-1\leftrightarrow0$ line. The population differences are $(e^x-1)/Z_-$ and $(1-e^{-x})/Z_+$, with ratio $e^xZ_+/Z_-$. This ratio exceeds 1, because

$$e^xZ_+-Z_-=s(e^x-1)+e^{-2\delta}(e^{2x}-e^{-x})>0 .$$

The stronger line is thus $-1\leftrightarrow0$, and it lies at the lower field when $D<0$. Your spectrum has $D<0$.

**Subtraction.** The model parameters give the following values.

| Quantity | Value in MHz |
|---|---|
| $K/h$ | 60.1 |
| $D/h$, from the lines | −691 |
| $D_{dd}/h$ | −504 |
| $G_p/h=2(D-D_{dd})/h$ | −376 |

The pseudodipolar term has the same sign as the dipolar one here and adds to it. Had the stronger line been at the higher field, $D$ would be positive and the same separation would give $G_p/h =$ 2390 MHz. The two readings of an unsigned splitting differ by $4|D|$ in $G_p$.

**The cost of a mean $g$.** Suppose the isotropic formula is used with $g^2=(g_\parallel^2+2g_\perp^2)/3$. The pseudodipolar constant then comes out wrong by

$$G_p^{\rm mean}-G_p=-K(g_\parallel^2-g_\perp^2).$$

In this model the result would be −587 MHz, larger in size than the correct value. The difference is dipolar coupling counted as exchange.

**The cost of a wrong distance.** Since $K\propto r^{-3}$, a small increase $\delta r$ at fixed $D$ changes the inferred constant by

$$\delta G_p=-3K(2g_\parallel^2+g_\perp^2)\frac{\delta r}{r}$$

to first order. For an assumed $\delta r =$ 0.01 nm this is −50.4 MHz.

## What each route assumes

**Both routes** take two spins 1/2 with point moments, equal $g$ tensors whose axis is the line joining the spins, and a coupling bilinear in the two spins. If the magnetisation is spread out, the point-dipole value of $D_{dd}$ has to be replaced before $G_p$ is extracted; the relation $D=G/2$ remains.

**Derivation 1** assumes the dipole interaction formula and an explicit Hamiltonian. It uses $S_{iz}^2=\tfrac14$, which is special to spin 1/2. In return it gives all four levels, including the singlet.

**Derivation 2** assumes the swap, rotation and time-reversal symmetries, the field of a small loop and the potential form of a dipole field. It needs just two mean energies, but it says nothing about the singlet, which contains no state with both spins polarised the same way.

**Where the swap symmetry matters.** Rotation about $z$ and time reversal still permit an antisymmetric exchange term $d\,(S_{1x}S_{2y}-S_{1y}S_{2x})$. It is odd under the swap, and an inversion centre midway between the defects forbids it. Without such a symmetry, the term connects the $m=0$ triplet state to the singlet with a matrix element of size $|d|/2$ and leaves $m=\pm1$ alone. Diagonalising that two-by-two block for $J'>0$ raises the upper level, and the splitting between the $m=\pm1$ pair and this level becomes

$$D_{\rm app}=\frac G2-\frac{\sqrt{J'^2+d^2}-J'}{2}.$$

The mean energies $W(\theta)$ do not reveal this shift, since the antisymmetric term averages to zero when both spins point the same way. So the excess over $D_{dd}$ measures pseudodipolar exchange on the condition that $d=0$; otherwise the second term must be removed first.